**Eckhaus stability of ion-beam ripples: numerical tests**

Near onset, ripples with amplitude \(A\) obey \(A_t=\mu A+DA_{xx}-g|A|^2A\), where \(\mu\) is the net growth rate, \(D\) minus half the curvature of the growth rate in wavenumber and \(g\) the saturation coefficient. Stripes \(A=Re^{iqx}\) exist for \(|q|<q_b=\sqrt{\mu/D}\) and are linearly stable for \(|q|\le q_b/\sqrt3\). The program solves the full surface equation for steady ripples and asserts that their amplitude agrees with the derived \(g\), and that their stable fraction approaches \(1/\sqrt3\) as the relative distance \(\varepsilon\) from onset decreases. The output gives fractions of 0.57278, 0.57634 and 0.57719 for \(\varepsilon=0.01\), 0.002 and 0.0004, against 0.57735. They are computed for a modulation of wavenumber \(0.02q_b\), which raises each by about 0.00006 above its long-wave limit. It also asserts the sideband growth rates against a finite-difference Jacobian, the bound on oblique modulations, the fastest modulation, and the zigzag instability of an isotropic surface. In a time integration, a stripe started at \(0.8q_b\) ends at \(0.05q_b\), while one started at \(0.5q_b\) keeps its wavenumber. For the example with a critical period of 56.2 nm, ripples exist from 53.5 to 59.2 nm and are stable from 54.6 to 57.9 nm at leading order.

## Verification by program

```python
"""Eckhaus stability of ion-beam ripples near onset.
Result under test: stripes A = R exp(i q x) of the real cubic Ginzburg-Landau
equation  A_t = mu A + D A_xx - g |A|^2 A  exist for |q| < qb = sqrt(mu/D)
and are stable only for |q| <= qb/sqrt(3).
Surface model (height h, ripple wavevector along x, beam projection along y):
  h_t = -alpha h - nu h_xx - nuy h_yy - K del^4 h + c h_xxy + (lam/2) h_x^2
Scaled model: lengths in 1/kc, times in 1/(K kc^4), heights in K kc^2/lam;
eps = 1 - alpha/alpha_c is the distance from onset, r = nuy/nu.
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import elementary_charge

NH = 6                                   # harmonics kept in the stripe
MODES = np.arange(-NH, NH + 1)
ROOT3 = np.sqrt(3.0)


def symbol(kx, p, eps, r=-1.0, c=0.0):
    """Linear growth rate of the scaled surface equation."""
    return (eps - 1 + 2 * kx**2 + 2 * r * p**2 - (kx**2 + p**2)**2
            - 1j * c * p * kx**2)


def weighted(a):
    """m * h_m for m = -2NH..2NH, zero beyond the kept harmonics."""
    g = np.zeros(4 * NH + 1)
    g[NH:3 * NH + 1] = MODES * np.concatenate((a[:0:-1], a))
    return g


def stripe(k, eps):
    """Steady even stripe of the full scaled equation by Newton iteration."""
    n = np.arange(NH + 1)
    lin = symbol(n * k, 0.0, eps).real
    guess = 3 * np.sqrt(eps - (1 - k**2)**2)
    a = np.zeros(NH + 1)
    a[:3] = guess**2, guess, -guess**2 / 18
    row, col = n[:, None], n[None, :]
    for _ in range(30):
        g = weighted(a)
        short = g[NH:3 * NH + 1]
        quad = np.convolve(short, short)[2 * NH:3 * NH + 1]
        res = lin * a - 0.5 * k**2 * quad
        if np.max(np.abs(res)) < 1e-15:
            break
        jac = np.diag(lin) - k**2 * col * (g[row - col + 2 * NH]
                                           - g[row + col + 2 * NH])
        a = a - np.linalg.solve(jac, res)
    assert np.max(np.abs(res)) < 1e-13
    assert a[1] > 0.3 * guess            # not the flat surface
    return a


def bloch_growth(a, k, eps, Q, p=0.0, r=-1.0, c=0.0):
    """Largest growth rate of a modulation (Q, p) of the stripe."""
    g = weighted(a)
    m, n = MODES[:, None], MODES[None, :]
    mat = (np.diag(symbol(MODES * k + Q, p, eps, r, c))
           - k * g[m - n + 2 * NH] * (n * k + Q))
    return np.max(np.linalg.eigvals(mat).real)


def full_limits(eps):
    """Existence edges and long-wave stability limits of the full equation."""
    edges = np.sqrt(1 + np.array([-1, 1]) * np.sqrt(eps))
    Q = 0.01 * np.sqrt(eps)

    def rate(k):
        return bloch_growth(stripe(k, eps), k, eps, Q) / Q**2
    lims = [brentq(rate, 1.0, 1 + 0.95 * (e - 1), xtol=1e-9) for e in edges]
    return edges, np.array(lims)


# Test 1: cubic coefficient, from the amplitude of the full solution
eps_small = 1e-3
amp_ratio = stripe(1.0, eps_small)[1]**2 / eps_small
assert abs(amp_ratio / 9 - 1) < 1e-3
k_off = 1 + 0.25 * np.sqrt(1e-4)         # half way to the band edge
off_ratio = stripe(k_off, 1e-4)[1]**2 / 1e-4
assert abs(off_ratio / (9 * 0.75) - 1) < 0.02     # correction of order sqrt(eps)

# Test 2: stable fraction of the full equation tends to 1/sqrt(3)
eps_list = [0.01, 0.002, 0.0004]
limits = {e: full_limits(e) for e in eps_list}
fractions = [np.ptp(limits[e][1]) / np.ptp(limits[e][0]) for e in eps_list]
errors = [abs(f - 1 / ROOT3) for f in fractions]
assert errors[0] > errors[1] > errors[2] and errors[2] < 0.005

# Test 3: no sampled modulation, oblique or short, destabilises two inner
# stripes at c = 3 (a large enough |c| does destabilise them)
eps_t = 0.0025
qb_t = np.sqrt(eps_t) / 2
worst = -1.0
for frac in (-0.4, 0.4):
    k = 1 + frac * qb_t
    a = stripe(k, eps_t)
    for Q in np.linspace(0, 0.5, 26):
        for p in np.linspace(0, 0.2, 9):
            worst = max(worst, bloch_growth(a, k, eps_t, Q, p, c=3.0))
assert worst < 1e-10
# On an isotropic surface (r = 1) zigzags grow on the long-period side.
# Ripples at right angles (Q = 0, p = 1), not sampled here, grow on every stripe
zigzag = {}
for frac in (-0.3, 0.3):
    k = 1 + frac * qb_t
    a = stripe(k, eps_t)
    zigzag[frac] = max(bloch_growth(a, k, eps_t, 0.0, p, r=1.0)
                       for p in np.linspace(0.02, 0.15, 14))
assert zigzag[-0.3] > 1e-5 and zigzag[0.3] < 0


# Test 4: sideband formula against the Jacobian of the scaled GL equation
def s_plus_minus(q, Q):
    P = 1 - q**2
    root = np.sqrt(P**2 + 4 * q**2 * Q**2)
    return -P - Q**2 + root, -P - Q**2 - root


npts, length = 48, 2 * np.pi * 10
xg = np.arange(npts) * length / npts
kg = 2 * np.pi * np.fft.fftfreq(npts, length / npts)


def gl_rhs(a):
    return a - np.fft.ifft(kg**2 * np.fft.fft(a)) - np.abs(a)**2 * a


spectrum_error = 0.0
for nq in (3, 5, 6, 8):
    q = nq / 10
    base = np.sqrt(1 - q**2) * np.exp(1j * q * xg)
    jac = np.zeros((2 * npts, 2 * npts))
    step = 1e-4
    for j in range(2 * npts):
        d = np.zeros(npts, complex)
        d[j % npts] = step if j < npts else 1j * step
        diff = (gl_rhs(base + d) - gl_rhs(base - d)) / (2 * step)
        jac[:, j] = np.concatenate((diff.real, diff.imag))
    numeric = np.sort(np.linalg.eigvals(jac).real)[::-1][:9]
    formula = np.sort(np.ravel(s_plus_minus(q, np.arange(-12, 13) / 10)))
    spectrum_error = max(spectrum_error,
                         np.max(np.abs(numeric - formula[::-1][:9])))
assert spectrum_error < 1e-6

# Test 5: oblique sidebands with the mixed derivative never grow faster
rng = np.random.default_rng(4)
for _ in range(2000):
    q, Q, p = rng.uniform(-0.99, 0.99), rng.uniform(0, 2), rng.uniform(0, 2)
    w, dy = rng.uniform(-5, 5), rng.uniform(0.1, 3)
    P = 1 - q**2

    def lin_gl(kx, ky):
        return 1 - kx**2 - dy * ky**2 - 1j * w * kx * ky
    mat = np.array([[lin_gl(q + Q, p) - 2 * P, -P],
                    [-P, np.conj(lin_gl(q - Q, -p)) - 2 * P]])
    assert np.max(np.linalg.eigvals(mat).real) <= s_plus_minus(q, Q)[0] + 1e-9

# Test 6: closed form of the fastest modulation
q_un = 0.8
best = minimize_scalar(lambda Q: -s_plus_minus(q_un, Q)[0],
                       bounds=(0.01, 1.6), method="bounded",
                       options={"xatol": 1e-10})
s_fast = (3 * q_un**2 - 1)**2 / (4 * q_un**2)
Q_fast = np.sqrt(q_un**2 - (1 - q_un**2)**2 / (4 * q_un**2))
assert abs(-best.fun - s_fast) < 1e-9 and abs(best.x - Q_fast) < 1e-5


# Test 7: phase slips carry an unstable stripe into the stable band
def evolve(nq, cells=20, n=128, dt=0.1, t_end=2000):
    size = 2 * np.pi * cells
    x = np.arange(n) * size / n
    kk = 2 * np.pi * np.fft.fftfreq(n, size / n)
    q = nq / cells
    noise = np.random.default_rng(7).normal(size=(2, n))
    a = np.sqrt(1 - q**2) * np.exp(1j * q * x) + 0.01 * (noise[0]
                                                         + 1j * noise[1])
    damp = 1 / (1 + dt * kk**2)
    for _ in range(int(t_end / dt)):
        a = np.fft.ifft(damp * np.fft.fft(a + dt * (1 - np.abs(a)**2) * a))
    turns = np.sum(np.angle(np.roll(a, -1) / a)) / (2 * np.pi)
    return int(round(turns)) / cells


q_end, q_control = evolve(16), evolve(10)
assert abs(q_end) < np.sqrt(1 / 3 + (1 / 20)**2 / 6)
assert q_control == 0.5

# Worked example: rough regime of broad-beam low-keV ion rippling
nu, nuy, K, lam, eps = 5.0, -5.0, 200.0, 3.0, 0.01
removal, atom_vol, sputter_yield = 3.0, 0.02, 3.0
kc = np.sqrt(nu / (2 * K))
alpha_c = nu**2 / (4 * K)
mu = eps * alpha_c
alpha = alpha_c - mu
D, Dy, g = 4 * K * kc**2, nu - nuy, lam**2 / (9 * K)
qb = np.sqrt(mu / D)
qE = qb / ROOT3
amp = np.sqrt(mu / g)
full_amp = stripe(1.0, eps)[1] * K * kc**2 / lam
assert abs(full_amp / amp - 1) < 0.01


def period(k):
    return 2 * np.pi / k


edges, lims = limits[eps]
shift = (np.mean(lims) - 1) * kc / qb
flux = removal / (sputter_yield * atom_vol)           # ions per nm^2 per s
current = flux * 1e14 * elementary_charge * 1e3       # mA/cm^2
noise = removal * sputter_yield * atom_vol            # nm^4/s
noise_rms = np.sqrt(noise / (4 * np.pi * np.sqrt(D * Dy))
                    * np.log(1 + D * kc**2 / (2 * mu)))
L_nm = 1e4
finite = np.sqrt(qE**2 + (2 * np.pi / L_nm)**2 / 6) / qE - 1

print("TESTS")
print(f"scaled |A|^2/eps at band centre (theory 9): {amp_ratio:.4f}")
print(f"1/sqrt(3): {1 / ROOT3:.5f}")
for e, f in zip(eps_list, fractions):
    print(f"full equation, eps = {e:g}: stable fraction {f:.5f}")
print(f"largest sideband-spectrum error (scaled): {spectrum_error:.1e}")
print(f"isotropic zigzag growth, q = -0.3 qb (scaled): {zigzag[-0.3]:.2e}")
print(f"isotropic zigzag growth, q = +0.3 qb (scaled): {zigzag[0.3]:.2e}")
print(f"time run from q/qb = 0.80 ends at q/qb = {q_end:.2f}")
print(f"time run from q/qb = 0.50 ends at q/qb = {q_control:.2f}")
print("EXAMPLE INPUTS")
print(f"nu = {nu:g} nm^2/s, nu_y = {nuy:g} nm^2/s")
print(f"K = {K:g} nm^4/s, lambda = {lam:g} nm/s, eps = {eps:g}")
print(f"removal rate {removal:g} nm/s, atomic volume {atom_vol:g} nm^3")
print(f"sputter yield {sputter_yield:g} atoms/ion")
print(f"ion current per surface area {current:.2f} mA/cm^2")
print("EXAMPLE RESULTS")
print(f"kc = {kc:.5f} nm^-1, critical period {period(kc):.2f} nm")
print(f"alpha_c = {alpha_c:.5f} s^-1, alpha = {alpha:.7f} s^-1")
print(f"mu = {mu:.4e} s^-1, growth time 1/mu = {1 / mu:.0f} s")
print(f"D = {D:.2f} nm^2/s, D_y = {Dy:.2f} nm^2/s")
print(f"g = {g:.5f} nm^-2 s^-1")
print(f"existence half-width qb = {qb:.6f} nm^-1")
print(f"stability half-width qE = {qE:.6f} nm^-1")
print(f"existing periods {period(kc + qb):.2f} to {period(kc - qb):.2f} nm")
print(f"stable periods {period(kc + qE):.2f} to {period(kc - qE):.2f} nm")
print(f"amplitude |A| = {amp:.4f} nm, full equation {full_amp:.4f} nm")
print(f"peak-to-valley height 4|A| = {4 * amp:.3f} nm")
print(f"unstable stripe q = 0.8 qb: period {period(kc + q_un * qb):.2f} nm")
print(f"its leading-order fastest modulation length {period(Q_fast * qb):.0f} nm")
print(f"its leading-order growth time {1 / (s_fast * mu):.0f} s")
print("NEGLECTED EFFECTS")
print(f"full-equation existing periods {period(edges[1] * kc):.2f} to "
      f"{period(edges[0] * kc):.2f} nm")
print(f"full-equation stable periods {period(lims[1] * kc):.2f} to "
      f"{period(lims[0] * kc):.2f} nm")
print(f"shift of stable-band centre from kc: {shift:.3f} qb")
print(f"mean-height slaving ratio mu/alpha = {mu / alpha:.4f}")
print(f"largest surface slope 2 kc |A| = {2 * kc * amp:.4f}")
print(f"term nu h_x^2 h_xx relative to g: {nu * kc**4 / g:.3f}")
print(f"shot-noise rms height (estimate) {noise_rms:.3f} nm")
print(f"stripe rms height {np.sqrt(2) * amp:.3f} nm")
print(f"rise of qE for a 10 um periodic length: {100 * finite:.2f} %")
print(f"rise of K that closes the band: {100 * eps / (1 - eps):.2f} %")
print(f"depth removed in one growth time: {removal / mu / 1000:.1f} um")
print("all assertions hold")
```

Running it gives:

```
TESTS
scaled |A|^2/eps at band centre (theory 9): 8.9994
1/sqrt(3): 0.57735
full equation, eps = 0.01: stable fraction 0.57278
full equation, eps = 0.002: stable fraction 0.57634
full equation, eps = 0.0004: stable fraction 0.57719
largest sideband-spectrum error (scaled): 1.0e-08
isotropic zigzag growth, q = -0.3 qb (scaled): 2.72e-04
isotropic zigzag growth, q = +0.3 qb (scaled): -1.10e-05
time run from q/qb = 0.80 ends at q/qb = 0.05
time run from q/qb = 0.50 ends at q/qb = 0.50
EXAMPLE INPUTS
nu = 5 nm^2/s, nu_y = -5 nm^2/s
K = 200 nm^4/s, lambda = 3 nm/s, eps = 0.01
removal rate 3 nm/s, atomic volume 0.02 nm^3
sputter yield 3 atoms/ion
ion current per surface area 0.80 mA/cm^2
EXAMPLE RESULTS
kc = 0.11180 nm^-1, critical period 56.20 nm
alpha_c = 0.03125 s^-1, alpha = 0.0309375 s^-1
mu = 3.1250e-04 s^-1, growth time 1/mu = 3200 s
D = 10.00 nm^2/s, D_y = 10.00 nm^2/s
g = 0.00500 nm^-2 s^-1
existence half-width qb = 0.005590 nm^-1
stability half-width qE = 0.003227 nm^-1
existing periods 53.52 to 59.16 nm
stable periods 54.62 to 57.87 nm
amplitude |A| = 0.2500 nm, full equation 0.2499 nm
peak-to-valley height 4|A| = 1.000 nm
unstable stripe q = 0.8 qb: period 54.04 nm
its leading-order fastest modulation length 1464 nm
its leading-order growth time 9679 s
NEGLECTED EFFECTS
full-equation existing periods 53.58 to 59.24 nm
full-equation stable periods 54.83 to 58.08 nm
shift of stable-band centre from kc: -0.073 qb
mean-height slaving ratio mu/alpha = 0.0101
largest surface slope 2 kc |A| = 0.0559
term nu h_x^2 h_xx relative to g: 0.156
shot-noise rms height (estimate) 0.087 nm
stripe rms height 0.354 nm
rise of qE for a 10 um periodic length: 0.32 %
rise of K that closes the band: 1.01 %
depth removed in one growth time: 9.6 um
all assertions hold
```
